# Misfit dislocation spacing for fully relaxed Ge on Si(001): a program that tests the result

```python
# Result under test: full relaxation of Ge on Si(001) by interface edge
# dislocations. First-order estimate: S0 = b/f. Exact mean spacing on a fixed
# substrate: S = d_si*d_ge/(d_ge - d_si) = S0*(1 + f).
# a_si, a_ge : cubic lattice constants (nm)
# d_si, d_ge : column spacings along <110>, a/sqrt(2) (nm)
# b          : edge Burgers vector length, equal to d_si (nm)
# f          : misfit referred to the substrate, d_ge/d_si - 1
import itertools
import numpy as np

a_si, a_ge = 0.5431, 0.5658
d_si, d_ge = a_si / np.sqrt(2), a_ge / np.sqrt(2)
b = d_si
f = (a_ge - a_si) / a_si
coherent_strain = a_si / a_ge - 1


def exact_spacing(d_film, d_sub):
    return d_film * d_sub / (d_film - d_sub)


def registry_spacing(d_film, d_sub, columns=40000):
    """Walk along the film and find where registry slips by one column."""
    index = np.arange(columns)
    x = index * d_film
    slip = np.rint(x / d_sub).astype(int) - index
    jumps = np.diff(slip)
    assert set(np.unique(jumps)) == {0, 1}
    places = x[1:][jumps == 1]
    return (places[-1] - places[0]) / (len(places) - 1)


s_first = b / f
s_exact = exact_spacing(d_ge, d_si)
assert abs(b - 0.384) < 0.0005
assert abs(s_first - 9.2) < 0.05

# Remove whole film columns until the elastic energy of the film is least.
sub_columns = 26000
length = sub_columns * d_si
removed = np.arange(0, 3000)
mean_film_spacing = length / (sub_columns - removed)
energy = (sub_columns - removed) * (mean_film_spacing / d_ge - 1) ** 2
best_removed = int(removed[np.argmin(energy)])
s_search = length / best_removed
assert abs(s_search / s_exact - 1) < 1e-3      # whole-column rounding
s_registry = registry_spacing(d_ge, d_si)
assert abs(s_registry / s_exact - 1) < 3e-4    # finite length of the walk
assert abs(s_registry / (s_first * (1 + f)) - 1) < 3e-4
assert abs(s_registry / s_first - 1) > 0.03    # the two spacings do differ

# Strain left if the actual spacing is the first-order one.
many = 1_000_000
taken_out = round(many * d_si / s_first)
residual_count = (many * d_si / (many - taken_out)) / d_ge - 1
residual_formula = f**2 / (1 - f**2)
assert abs(residual_count - residual_formula) < 2e-6

# In-plane edge components of all a/2<110> vectors for a line along [110].
line = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
normal = np.array([0.0, 0.0, 1.0])
across = np.cross(normal, line)
burgers = []
for v in itertools.product((-1, 0, 1), repeat=3):
    if np.count_nonzero(v) == 2:
        burgers.append(0.5 * a_si * np.array(v, dtype=float))
edge_parts = [abs(v @ across) for v in burgers]
assert len(burgers) == 12
assert all(min(abs(e - c * b) for c in (0, 0.5, 1)) < 1e-12
           for e in edge_parts)
sixty = [v for v in burgers
         if abs(abs(v @ line) / np.linalg.norm(v) - 0.5) < 1e-12]
sixty_edge = np.array([abs(v @ across) for v in sixty])
assert len(sixty) == 8 and np.allclose(sixty_edge, b / 2)
s_sixty = s_exact * sixty_edge[0] / b

# Relief tensor: one array acts in one direction, two arrays in both.
b_one = 0.5 * a_si * np.array([1.0, -1.0, 0.0])
b_two = 0.5 * a_si * np.array([1.0, 1.0, 0.0])
across_two = np.cross(normal, np.array([1.0, -1.0, 0.0]) / np.sqrt(2))
relief_one = np.outer(b_one, across) * np.sign(b_one @ across) / s_first
relief_two = (np.outer(b_two, across_two)
              * np.sign(b_two @ across_two) / s_first)
one_eigen = np.linalg.eigvalsh(relief_one[:2, :2])
two_eigen = np.linalg.eigvalsh((relief_one + relief_two)[:2, :2])
assert np.allclose(one_eigen, [0, f], atol=1e-12)
assert np.allclose(two_eigen, [f, f], atol=1e-12)

# Sizes of neglected effects.
si_fraction = 0.10
d_mixed = (1 - si_fraction) * d_ge + si_fraction * d_si
s_mixed = exact_spacing(d_mixed, d_si)
left_compression = 0.001
d_pressed = d_ge * (1 - left_compression)
s_pressed = exact_spacing(d_pressed, d_si)
alpha_ge, alpha_si, heating = 7e-6, 4e-6, 600.0   # rough mean values
d_ge_hot = d_ge * (1 + alpha_ge * heating)
d_si_hot = d_si * (1 + alpha_si * heating)
s_hot = exact_spacing(d_ge_hot, d_si_hot)
for film, sub, value in ((d_mixed, d_si, s_mixed),
                         (d_pressed, d_si, s_pressed),
                         (d_ge_hot, d_si_hot, s_hot)):
    assert abs(registry_spacing(film, sub) / value - 1) < 3e-4

# Cooling with a frozen number of film columns per substrate column.
hot_sub_columns = 1_000_000
hot_film_columns = round(hot_sub_columns * d_si_hot / d_ge_hot)
cooled_strain = hot_sub_columns * d_si / hot_film_columns / d_ge - 1
expansion_estimate = (alpha_ge - alpha_si) * heating
assert abs(cooled_strain / expansion_estimate - 1) < 0.01  # second order

half_digit = 0.00005
corner_values = [exact_spacing((a_ge + i * half_digit) / np.sqrt(2),
                               (a_si + j * half_digit) / np.sqrt(2))
                 for i in (-1, 1) for j in (-1, 1)]

print(f"Si lattice constant: {a_si:.4f} nm")
print(f"Ge lattice constant: {a_ge:.4f} nm")
print(f"lattice constant difference: {a_ge - a_si:.4f} nm")
print(f"Si column spacing = Burgers length b: {d_si:.4f} nm")
print(f"Ge column spacing: {d_ge:.4f} nm")
print(f"column spacing difference: {d_ge - d_si:.5f} nm")
print(f"misfit f referred to Si: {100*f:.3f} %")
print(f"coherent film strain referred to Ge: {100*coherent_strain:.3f} %")
print(f"first-order spacing b/f: {s_first:.3f} nm")
print(f"exact spacing on fixed substrate: {s_exact:.3f} nm")
print(f"ratio exact / first-order: {s_exact/s_first:.4f}")
print(f"Ge columns per exact period: {s_exact/d_ge:.3f}")
print(f"Si columns per exact period: {s_exact/d_si:.3f}")
print(f"search: substrate columns: {sub_columns}")
print(f"search: substrate length: {length:.1f} nm")
print(f"search: film columns removed at least energy: {best_removed}")
print(f"search: mean spacing: {s_search:.3f} nm")
print(f"registry walk: mean spacing: {s_registry:.3f} nm")
print(f"strain left at first-order spacing: {100*residual_count:.4f} %")
print(f"same strain from formula: {100*residual_formula:.4f} %")
print(f"line density per array, exact: {1e7/s_exact:.3e} per cm")
print(f"60-degree edge component: {sixty_edge[0]:.4f} nm")
print(f"60-degree exact spacing: {s_sixty:.3f} nm")
print(f"60-degree first-order spacing: {s_first/2:.3f} nm")
print(f"Si fraction mixed into film: {100*si_fraction:.0f} %")
print(f"spacing with mixed film: {s_mixed:.3f} nm")
print(f"compression left in film: {100*left_compression:.1f} %")
print(f"spacing with that compression: {s_pressed:.3f} nm")
print(f"rough mean expansion coefficient Ge: {alpha_ge:.1e} per K")
print(f"rough mean expansion coefficient Si: {alpha_si:.1e} per K")
print(f"growth temperature above room: {heating:.0f} K")
print(f"spacing for full relaxation when hot: {s_hot:.3f} nm")
print(f"tensile strain after cooling: {100*cooled_strain:.3f} %")
print(f"lowest spacing from input rounding: {min(corner_values):.3f} nm")
print(f"highest spacing from input rounding: {max(corner_values):.3f} nm")
print("PASS")
```

Output:

```
Si lattice constant: 0.5431 nm
Ge lattice constant: 0.5658 nm
lattice constant difference: 0.0227 nm
Si column spacing = Burgers length b: 0.3840 nm
Ge column spacing: 0.4001 nm
column spacing difference: 0.01605 nm
misfit f referred to Si: 4.180 %
coherent film strain referred to Ge: -4.012 %
first-order spacing b/f: 9.188 nm
exact spacing on fixed substrate: 9.572 nm
ratio exact / first-order: 1.0418
Ge columns per exact period: 23.925
Si columns per exact period: 24.925
search: substrate columns: 26000
search: substrate length: 9984.8 nm
search: film columns removed at least energy: 1043
search: mean spacing: 9.573 nm
registry walk: mean spacing: 9.572 nm
strain left at first-order spacing: 0.1750 %
same strain from formula: 0.1750 %
line density per array, exact: 1.045e+06 per cm
60-degree edge component: 0.1920 nm
60-degree exact spacing: 4.786 nm
60-degree first-order spacing: 4.594 nm
Si fraction mixed into film: 10 %
spacing with mixed film: 10.593 nm
compression left in film: 0.1 %
spacing with that compression: 9.807 nm
rough mean expansion coefficient Ge: 7.0e-06 per K
rough mean expansion coefficient Si: 4.0e-06 per K
growth temperature above room: 600 K
spacing for full relaxation when hot: 9.200 nm
tensile strain after cooling: 0.180 %
lowest spacing from input rounding: 9.530 nm
highest spacing from input rounding: 9.614 nm
PASS
```
